# Quasi-steady growth of a diffusion-fed layer: the S/6 thickness error: a numerical check

```python
"""One-phase planar Stefan problem: error of the quasi-steady linear profile.

Layer 0<x<s(t): c_t = D c_xx, c(0)=c0, c(s)=0, -D c_x(s) = N ds/dt.
S = c0/N is the Stefan number; the exact layer is s = 2 lam sqrt(D t) with
sqrt(pi) lam exp(lam^2) erf(lam) = S.  The quasi-steady layer is
s_q = sqrt(2 S D t).  Result under test:
    eps = s_q/s - 1 = S/6 - 13 S^2/360 + O(S^3),   0 < eps < S/6.
Example: internal oxidation of a dilute Ag-Al alloy, rough parameters.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq
from scipy.special import erf, erfcx


def similarity_constant(S):
    """Root lam of the exact transcendental equation."""
    def residual(lam):
        return np.sqrt(np.pi) * lam * np.exp(lam**2) * erf(lam) - S
    return brentq(residual, 1e-9, 3.0, xtol=1e-15)


def overestimate(S):
    return np.sqrt(S / 2) / similarity_constant(S) - 1


def simulate_front(S, cells=100, tau_early=0.3):
    """Moving-boundary problem in xi = x/s, with d(tau) = D dt/s^2.

    The start is a finite layer s0 with the profile (1-xi)^3.
    State: interior u = c/c0, log(s/s0), theta = D t/s^2.
    Returns s/sqrt(D t) at late time and the moment-balance residual
    during the early transient.
    """
    h = 1.0 / cells
    xi = np.linspace(0, 1, cells + 1)
    u_start = (1 - xi)**3

    def rates(tau, state):
        u = np.concatenate(([1.0], state[:-2], [0.0]))
        front_slope = (3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * h)
        growth = -S * front_slope
        curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        slope = (u[2:] - u[:-2]) / (2 * h)
        du = curvature + growth * xi[1:-1] * slope
        return np.concatenate((du, [growth, 1 - 2 * growth * state[-1]]))

    tau_end = 12 / S + 5
    start = np.concatenate((u_start[1:-1], [0.0, 0.0]))
    run = solve_ivp(rates, (0, tau_end), start, method="BDF",
                    t_eval=[tau_early, tau_end], rtol=1e-8, atol=1e-10)
    assert run.success
    early = run.y[:, 0]
    u_early = np.concatenate(([1.0], early[:-2], [0.0]))
    shrink = np.exp(-2 * early[-2])          # (s0/s)^2
    bound = (1 - shrink) / 2
    stored = S * (trapezoid(xi * u_early, xi)
                  - shrink * trapezoid(xi * u_start, xi))
    balance = bound + stored - S * early[-1]
    return 1 / np.sqrt(run.y[-1, -1]), balance


# --- Moving-boundary simulation against the similarity solution and law
simulated = {}
for S_test in (0.05, 0.2, 1.0):
    k_sim, balance = simulate_front(S_test)
    k_exact = 2 * similarity_constant(S_test)
    assert abs(k_sim / k_exact - 1) < 5e-5      # second-order grid error
    assert abs(balance) < 1e-4 * S_test         # grid error scales with S
    eps_sim = np.sqrt(2 * S_test) / k_sim - 1
    law = S_test / 6 - 13 * S_test**2 / 360
    assert abs(eps_sim - law) < 0.02 * S_test**3 + 5e-5
    simulated[S_test] = (k_sim, eps_sim)

# --- Series coefficients from high-precision roots
mp.mp.dps = 40
S_small = mp.mpf("1e-4")
lam_small = mp.findroot(
    lambda z: mp.sqrt(mp.pi) * z * mp.exp(z**2) * mp.erf(z) - S_small,
    mp.sqrt(S_small / 2))
eps_small = mp.sqrt(S_small / 2) / lam_small - 1
first_coefficient = eps_small / S_small
second_coefficient = (eps_small - S_small / 6) / S_small**2
assert abs(first_coefficient - mp.mpf(1) / 6) < 1e-5
assert abs(second_coefficient + mp.mpf(13) / 360) < 1e-5
y_small = 2 * lam_small**2
y_cubic = (y_small - S_small + S_small**2 / 3) / S_small**3
assert abs(y_cubic - mp.mpf(7) / 45) < 1e-4
# Linear storage inserted in the surface-flux balance: too thin by S/12
flux_variant = mp.sqrt(S_small / 2 / (1 + S_small / 2)) / lam_small - 1
flux_coefficient = flux_variant / S_small
assert abs(flux_coefficient + mp.mpf(1) / 12) < 1e-4

# --- Two-sided bounds over a wide range
for S_test in np.geomspace(1e-3, 10, 40):
    eps = overestimate(S_test)
    upper = np.sqrt(1 + S_test / 3) - 1
    lower = np.sqrt(1 + S_test / (3 + S_test)) - 1
    assert lower < eps < upper < S_test / 6

# --- Worked example (rough typical values)
T = 1073.0                  # K
pressure_torr = 760.0
x_O = 3e-4                  # dissolved O per Ag at the surface
x_Al = 1e-3                 # Al per Ag
O_per_Al = 1.5
D = 2e-5                    # cm2/s, oxygen in silver
t = 300.0                   # s
S = x_O / (O_per_Al * x_Al)
lam = similarity_constant(S)
s_true = 2 * lam * np.sqrt(D * t) * 1e4        # micrometres
s_quasi = np.sqrt(2 * S * D * t) * 1e4
s_moment = s_quasi / np.sqrt(1 + S / 3)
s_flux = s_quasi / np.sqrt(1 + S / 2)
eps = s_quasi / s_true - 1


def profile(xi):
    return 1 - erf(lam * xi) / erf(lam)


stored_mean = quad(profile, 0, 1)[0]
stored_moment = quad(lambda xi: xi * profile(xi), 0, 1)[0]
assert abs(0.5 + S * stored_moment - S / (4 * lam**2)) < 1e-10
assert stored_moment < 1 / 6
surface_steepness = 2 * lam / (np.sqrt(np.pi) * erf(lam))
assert surface_steepness > 1

# --- Neglected effects for the same numbers
kT = const.k * T / const.e                     # eV
D_Al = 1e-9                                    # cm2/s, rough
phi = D / D_Al


def two_diffusant_residual(z):
    oxygen = S * np.exp(-z**2) / erf(z)
    solute = 1 / (np.sqrt(phi) * erfcx(z * np.sqrt(phi)))
    return oxygen - solute


lam_solute = brentq(two_diffusant_residual, 0.05, 1.0, xtol=1e-15)
solute_effect = lam_solute / lam - 1
solute_estimate = -1 / (4 * lam**2 * phi)
assert abs(solute_effect / solute_estimate - 1) < 0.1   # leading order only

O_per_Al_trial = 2.0
S_trial = x_O / (O_per_Al_trial * x_Al)
excess_effect = similarity_constant(S_trial) / lam - 1

E_D, E_sol, dT = 0.5, 0.5, 5.0                 # eV, eV, K; rough
inverse_shift = 1 / kT - const.e / (const.k * (T + dT))
S_hot = S * np.exp(E_sol * inverse_shift)
D_ratio = np.exp(E_D * inverse_shift)
heat_effect = similarity_constant(S_hot) / lam * np.sqrt(D_ratio) - 1

volume_ratio = 1.25                            # oxide per Al / Ag atom, rough
oxide_fraction = x_Al * volume_ratio
D_obstructed = 2 * (1 - oxide_fraction) / (2 + oxide_fraction)
obstruction_effect = np.sqrt(D_obstructed) - 1

dG_oxide = -13.5                               # eV per Al2O3, rough
pressure_pa = pressure_torr * const.torr
log_p_front = (dG_oxide / kT - 2 * np.log(x_Al / 2)) / 1.5    # p in bar
front_ratio = np.exp(0.5 * (log_p_front - np.log(pressure_pa / const.bar)))

n_Ag = 5.6e22                                  # cm-3, rough, hot silver
c0 = x_O * n_Ag
surface_flux = c0 * np.sqrt(D / (np.pi * t)) / erf(lam)
m_O2 = 32.0 * const.atomic_mass
impingement = pressure_pa / np.sqrt(2 * np.pi * m_O2 * const.k * T) * 1e-4
deficit = 0.01
needed_probability = surface_flux / (4 * impingement * deficit)

S_silica = 5e16 / 2.2e22                       # O2 dissolved / O2 bound, rough

print("SERIES AND SIMULATION")
print(f"eps/S at S=1e-4: {float(first_coefficient):.6f} (1/6={1/6:.6f})")
print(f"second coefficient: {float(second_coefficient):.6f}"
      f" (-13/360={-13/360:.6f})")
print(f"flux-balance variant, error/S: {float(flux_coefficient):.5f}")
for S_test, (k_sim, eps_sim) in simulated.items():
    print(f"S={S_test}: simulated s/sqrt(Dt)={k_sim:.5f}, exact"
          f" {2*similarity_constant(S_test):.5f}, eps={100*eps_sim:.3f} %")
for S_test in (0.01, 0.05, 0.1, 0.2, 0.5, 1.0):
    print(f"S={S_test}: exact eps={100*overestimate(S_test):.3f} %,"
          f" S/6={100*S_test/6:.3f} %")
print("EXAMPLE: Ag-Al, rough parameters")
print(f"T={T:.0f} K, O2 pressure={pressure_torr:.0f} Torr, time={t:.0f} s")
print(f"O fraction={x_O:.1e}, Al fraction={x_Al:.1e}, O per Al={O_per_Al}")
print(f"D={D:.1e} cm2/s, Stefan number S={S:.3f}, lambda={lam:.5f}")
print(f"quasi-steady thickness: {s_quasi:.1f} um")
print(f"exact Stefan thickness: {s_true:.1f} um")
print(f"difference: {s_quasi-s_true:.1f} um")
print(f"relative overestimate: {100*eps:.2f} %")
print(f"S/6: {100*S/6:.2f} %")
print(f"two-term series: {100*(S/6-13*S**2/360):.2f} %")
print(f"lower bound: {100*(np.sqrt(1+S/(3+S))-1):.2f} %")
print(f"upper bound: {100*(np.sqrt(1+S/3)-1):.2f} %")
print(f"moment-corrected thickness: {s_moment:.1f} um")
print(f"flux-balance variant thickness: {s_flux:.1f} um")
print(f"true time / quasi-steady time, same depth: {(1+eps)**2:.4f}")
print(f"dissolved / bound oxygen in layer: {S*stored_mean:.4f}")
print(f"first moment / (c0 s^2): {stored_moment:.5f} (linear {1/6:.5f})")
print(f"surface gradient / linear gradient: {surface_steepness:.4f}")
print("NEGLECTED EFFECTS (relative change of thickness)")
print(f"Al diffusion, D_Al={D_Al:.0e} cm2/s: {100*solute_effect:.4f} %"
      f" (estimate {100*solute_estimate:.4f} %)")
print(f"O per Al={O_per_Al_trial}, S={S_trial:.3f}: {100*excess_effect:.1f} %")
print(f"{dT:.0f} K hotter, energies {E_D} and {E_sol} eV:"
      f" {100*heat_effect:.2f} %")
print(f"oxide volume fraction {oxide_fraction:.2e}, obstruction:"
      f" {100*obstruction_effect:.3f} %")
print(f"Al2O3 free energy {dG_oxide} eV: front/surface O={front_ratio:.0e}")
print(f"silver atom density: {n_Ag:.1e} cm-3, c0={c0:.2e} cm-3")
print(f"oxygen atom flux at surface: {surface_flux:.2e} cm-2 s-1")
print(f"O2 impingement: {impingement:.2e} cm-2 s-1")
print(f"reaction probability for 1 % deficit: {needed_probability:.1e}")
print(f"contrast, O2 in SiO2: S={S_silica:.1e}, S/6={S_silica/6:.1e}")
print("checks complete")
```

Running it gives:

```
SERIES AND SIMULATION
eps/S at S=1e-4: 0.166663 (1/6=0.166667)
second coefficient: -0.036110 (-13/360=-0.036111)
flux-balance variant, error/S: -0.08333
S=0.05: simulated s/sqrt(Dt)=0.31364, exact 0.31364, eps=0.824 %
S=0.2: simulated s/sqrt(Dt)=0.61285, exact 0.61285, eps=3.199 %
S=1.0: simulated s/sqrt(Dt)=1.24013, exact 1.24013, eps=14.038 %
S=0.01: exact eps=0.166 %, S/6=0.167 %
S=0.05: exact eps=0.824 %, S/6=0.833 %
S=0.1: exact eps=1.632 %, S/6=1.667 %
S=0.2: exact eps=3.199 %, S/6=3.333 %
S=0.5: exact eps=7.576 %, S/6=8.333 %
S=1.0: exact eps=14.038 %, S/6=16.667 %
EXAMPLE: Ag-Al, rough parameters
T=1073 K, O2 pressure=760 Torr, time=300 s
O fraction=3.0e-04, Al fraction=1.0e-03, O per Al=1.5
D=2.0e-05 cm2/s, Stefan number S=0.200, lambda=0.30642
quasi-steady thickness: 489.9 um
exact Stefan thickness: 474.7 um
difference: 15.2 um
relative overestimate: 3.20 %
S/6: 3.33 %
two-term series: 3.19 %
lower bound: 3.08 %
upper bound: 3.28 %
moment-corrected thickness: 474.3 um
flux-balance variant thickness: 467.1 um
true time / quasi-steady time, same depth: 1.0650
dissolved / bound oxygen in layer: 0.0984
first moment / (c0 s^2): 0.16253 (linear 0.16667)
surface gradient / linear gradient: 1.0314
NEGLECTED EFFECTS (relative change of thickness)
Al diffusion, D_Al=1e-09 cm2/s: -0.0125 % (estimate -0.0133 %)
O per Al=2.0, S=0.150: -12.7 %
5 K hotter, energies 0.5 and 0.5 eV: 2.46 %
oxide volume fraction 1.25e-03, obstruction: -0.094 %
Al2O3 free energy -13.5 eV: front/surface O=1e-19
silver atom density: 5.6e+22 cm-3, c0=1.68e+19 cm-3
oxygen atom flux at surface: 7.30e+15 cm-2 s-1
O2 impingement: 1.44e+23 cm-2 s-1
reaction probability for 1 % deficit: 1.3e-06
contrast, O2 in SiO2: S=2.3e-06, S/6=3.8e-07
checks complete
```
